# Burstein-Moss shift in n-type indium phosphide with hole recoil

## Problem

An n-type indium phosphide crystal holds $n=5\times10^{18}\ \mathrm{cm^{-3}}$ free electrons at zero temperature. By how much does the onset of band-to-band absorption lie above the band gap? Include the kinetic energy of the hole that the photon leaves behind, and neglect any change of the gap caused by doping.

Take isotropic parabolic bands with these rough values: electron mass $m_e=0.08\,m_0$, heavy-hole mass $m_h=0.6\,m_0$, light-hole mass $m_l=0.12\,m_0$ and gap $E_g=1.4$ eV, where $m_0$ is the free-electron mass. There is one conduction valley with two spin states per wavevector. The valence bands are full before the photon arrives. Disorder and the attraction between the excited electron and its hole are left out.

## A tempting solution

The electrons fill the conduction band up to the Fermi energy $E_F$, measured from the conduction-band edge. A photon must therefore lift a valence electron to at least that level. The cheapest electron to lift is the one at the top of the valence band. It leaves a hole at the band top, where the kinetic energy of a hole is zero. The recoil energy has thus been considered and found to vanish, and the shift is

$$
\Delta_{\text{tempting}}=E_F=\frac{\hbar^2k_F^2}{2m_e}=133.3\ \text{meV},
$$

where $k_F$ is the Fermi wavevector.

## Where it fails

The value of $E_F$ is right for parabolic bands. The fault is the choice of initial state. The top of the valence band is at $k=0$, whereas the lowest empty conduction states are at $|\mathbf k|=k_F$. The proposed transition changes the electron's wavevector by $k_F=0.5290\ \mathrm{nm^{-1}}$. A photon at the true onset, calculated below, has a wavevector of only $0.0267\ \mathrm{nm^{-1}}$ in the crystal, about twenty times too small, and a photon of the slightly lower energy proposed here has even less.

Direct absorption conserves crystal wavevector. If the small photon wavevector is neglected, the electron must start and finish at the same $\mathbf k$; such a transition is called vertical. An electron that arrives at $k_F$ started at $k_F$ in the valence band, below the band top. The hole is created with that wavevector and has kinetic energy from the start. It may later relax to the band top, but the energy it then gives up has already been supplied by the photon.

The tempting value does answer a different question. If a static impurity takes up the missing wavevector without taking energy, a transition from the valence-band top to the Fermi surface becomes possible, and its threshold is $E_g+E_F$. In a doped crystal such processes can produce absorption below the direct onset. They are not part of the direct absorption treated here.

## The right solution

**Fermi wavevector.** In a crystal of volume $V$ with periodic boundary conditions, each allowed wavevector occupies a volume $(2\pi)^3/V$ of $k$-space. At zero temperature the electrons fill a sphere of radius $k_F$, with two spins per wavevector. Their number is

$$
nV=2\,\frac{4\pi k_F^3/3}{(2\pi)^3/V}
=\frac{8\pi k_F^3}{3}\,\frac{V}{8\pi^3}
=\frac{k_F^3}{3\pi^2}\,V .
$$

Dividing by $V$ and solving for the radius gives

$$
k_F=(3\pi^2n)^{1/3}.
$$

**Energy of a vertical transition.** Put the zero of energy at the top of the valence band. The conduction and heavy-hole bands are

$$
E_c(k)=E_g+\frac{\hbar^2k^2}{2m_e},\qquad
E_v(k)=-\frac{\hbar^2k^2}{2m_h}.
$$

The minus sign in $E_v$ says that the valence band curves downwards. The photon supplies the difference:

$$
\hbar\omega(k)=E_c(k)-E_v(k)
=E_g+\frac{\hbar^2k^2}{2m_e}+\frac{\hbar^2k^2}{2m_h}.
$$

Subtracting a negative valence energy makes the hole term positive. This term is the recoil energy.

**Blocking.** By the Pauli principle the final state must be empty, which at zero temperature requires $k\ge k_F$. Since $\hbar\omega(k)$ rises with $k$, the lowest allowed transition is at $k_F$. The Burstein-Moss shift, defined as the onset energy minus $E_g$, is therefore

$$
\Delta=\frac{\hbar^2k_F^2}{2}\left(\frac1{m_e}+\frac1{m_h}\right).
$$

Taking out the factor $E_F=\hbar^2k_F^2/(2m_e)$ shows what the tempting solution lost:

$$
\Delta=E_F\left(1+\frac{m_e}{m_h}\right),\qquad
\frac{\Delta-E_F}{\Delta}=\frac{m_e/m_h}{1+m_e/m_h}=\frac{m_e}{m_e+m_h}.
$$

For an infinitely heavy hole the valence band is flat, the recoil vanishes and $\Delta=E_F$. For equal masses the recoil doubles the shift.

**Numbers.** Since $1\ \mathrm{cm^{-3}}=10^{-21}\ \mathrm{nm^{-3}}$, the density is $0.005\ \mathrm{nm^{-3}}$, and

$$
k_F=(3\pi^2\times0.005\ \mathrm{nm^{-3}})^{1/3}=0.5290\ \mathrm{nm^{-1}}.
$$

With $\hbar^2/(2m_0)=0.038100\ \mathrm{eV\,nm^2}$, a free electron with this wavevector would have the energy

$$
\frac{\hbar^2k_F^2}{2m_0}=0.038100\times(0.5290)^2\ \text{eV}=10.662\ \text{meV}.
$$

Dividing by the mass ratios gives the two contributions:

$$
E_F=\frac{10.662}{0.08}\ \text{meV}=133.3\ \text{meV},\qquad
\frac{\hbar^2k_F^2}{2m_h}=\frac{10.662}{0.6}\ \text{meV}=17.8\ \text{meV}.
$$

Their sum, rounded after the addition, is

$$
\boxed{\Delta=151.0\ \text{meV}\approx0.15\ \text{eV}}
$$

The recoil makes up 11.8 % of the shift. The onset moves from 1.4 eV to about 1.55 eV, or in vacuum wavelength from roughly 890 nm to roughly 800 nm.

The result was tested by filling the discrete plane-wave states of a large periodic box and searching for the lowest vertical transition into an empty state. The search gives 150.9 meV, which agrees within the 1 % allowed for the finite spacing of the box levels.

## The light hole and the density

The light-hole band meets the heavy-hole band at $k=0$ but curves downwards more steeply. At $k_F$ its recoil energy is $10.662/0.12$ meV $=88.9$ meV, so its transitions begin 222.1 meV above the gap. The heavy hole therefore sets the first onset, and the light hole adds a second one about 70 meV higher. Using the light-hole mass in the formula for the first onset would overestimate the shift.

At fixed masses $\Delta$ is proportional to $k_F^2$, hence to $n^{2/3}$. At one fifth of the density,

$$
\Delta=\frac{151.05\ \text{meV}}{5^{2/3}}=51.7\ \text{meV}.
$$

This law cannot be followed down to arbitrarily low doping. Once the electrons are bound to their donors, there is no filled Fermi sphere in the conduction band and the derivation loses its basis.

## How far the number can be trusted

**The electron mass.** The larger term varies as $1/m_e$. Changing $m_e$ to $0.075\,m_0$ gives 159.9 meV, and changing it to $0.085\,m_0$ gives 143.2 meV. A change of $0.005\,m_0$ thus moves the answer by 8 to 9 meV, so the last digits of 151.0 meV describe the arithmetic and not the material.

**The shape of the conduction band.** The Fermi energy is nearly a tenth of the gap, and a parabola need not hold that far from the band edge. A two-band model estimates the error. Let a conduction and a valence state be coupled by $Pk$, with $P$ a constant, and let both carry the free-electron energy $\varepsilon_0=\hbar^2k^2/(2m_0)$:

$$
H=\begin{pmatrix}E_g+\varepsilon_0&Pk\\Pk&\varepsilon_0\end{pmatrix}.
$$

Write an eigenvalue as $\varepsilon_0+x$. The condition $\det(H-\varepsilon_0-x)=0$ becomes

$$
(E_g-x)(-x)-P^2k^2=0
\quad\Longrightarrow\quad
x^2-E_gx-P^2k^2=0 .
$$

The conduction band is the upper root, $x=\tfrac12\left(E_g+\sqrt{E_g^2+4P^2k^2}\right)$. Subtracting $E_g$ from $\varepsilon_0+x$ gives the energy above the conduction edge:

$$
\varepsilon_c(k)=\varepsilon_0+\frac{E_g}{2}\left(\sqrt{1+\frac{4P^2k^2}{E_g^2}}-1\right).
$$

For small $k$, $\sqrt{1+y}\approx1+y/2$, so $\varepsilon_c\approx\varepsilon_0+P^2k^2/E_g$. This must equal $\hbar^2k^2/(2m_e)$, which fixes the coupling:

$$
P^2=E_g\,\frac{\hbar^2}{2}\left(\frac1{m_e}-\frac1{m_0}\right)=0.6134\ \mathrm{eV^2\,nm^2}.
$$

Because $\sqrt{1+y}<1+y/2$ for $y>0$, the band lies below its parabola at every nonzero $k$. The Fermi wavevector does not change, since counting states inside a sphere makes no use of their energies. At $k_F$,

$$
\varepsilon_c=10.7\ \text{meV}+700\ \text{meV}\left(\sqrt{1+\frac{4\times0.6134\times(0.5290)^2}{(1.4)^2}}-1\right)=124.1\ \text{meV}.
$$

The heavy hole is not coupled in this model and keeps its recoil energy of 17.8 meV. The shift becomes 141.9 meV, about 9 meV below the parabolic value. This is an estimate, because the model keeps only two coupled bands and leaves out the influence of all others.

**The photon wavevector.** If the photon brings a wavevector $\mathbf q$, an electron arriving at $\mathbf k$ started at $\mathbf k-\mathbf q$. The energy above the gap is

$$
\frac{\hbar^2k^2}{2m_e}+\frac{\hbar^2|\mathbf k-\mathbf q|^2}{2m_h},\qquad k\ge k_F .
$$

For a given length $k>q$, the second term is smallest when $\mathbf k$ is parallel to $\mathbf q$, where $|\mathbf k-\mathbf q|=k-q$. Both terms then rise with $k$, so the minimum is again at $k_F$, and the recoil energy is $\hbar^2(k_F-q)^2/(2m_h)$. With a rough refractive index of 3.4 and the onset wavelength of 799 nm, $q=2\pi\times3.4/(799\ \text{nm})=0.0267\ \mathrm{nm^{-1}}$. The recoil energy changes by

$$
17.8\ \text{meV}\left[\left(1-\frac{0.0267}{0.5290}\right)^2-1\right]=-1.8\ \text{meV}.
$$

Treating the transition as vertical is therefore a small error, about 1 % of the shift.

Both corrections lower the onset. For the stated masses they bring the shift from 0.15 eV to about 0.14 eV.

**Comparison with a measurement.** If doping narrows the gap by an amount $\delta$ and leaves the masses unchanged, the onset lies at $E_g-\delta+\Delta$. A measurement referred to the gap of the undoped crystal then gives $\Delta-\delta$, not $\Delta$. Temperature also matters: above absolute zero the occupation falls from one to zero over a few $k_BT$ around the Fermi level, where $k_B$ is Boltzmann's constant, and the sharp onset is smeared. The numerical output below lists the values used here.

## Computed results

```
Electron density: 5.0e+18 cm^-3
Electron mass, rough input: 0.08 m0
Heavy-hole mass, rough input: 0.6 m0
Light-hole mass, rough input: 0.12 m0
Gap, rough input: 1.4 eV
Refractive index, rough input: 3.4 (no unit)
hbar^2/(2 m0): 0.038100 eV nm^2
Fermi wavevector: 0.5290 nm^-1
Free-mass energy at kF: 10.662 meV
Fermi energy above conduction edge: 133.3 meV
Heavy-hole recoil energy: 17.8 meV
Burstein-Moss shift: 151.0 meV
Burstein-Moss shift, converted: 0.151 eV
Recoil share of shift: 11.8 %
Shift from filled box states: 150.9 meV
Light-hole shift from filled box: 221.9 meV
Lower comparison density: 1.0e+18 cm^-3
Shift at lower density: 51.7 meV
Box shift at lower density: 51.8 meV
Absorption onset: 1.55 eV
Onset wavelength in vacuum: 799 nm
Gap wavelength in vacuum: 886 nm
Light-hole recoil energy: 88.9 meV
Light-hole onset above gap: 222.1 meV
Shift if me = 0.075 m0: 159.9 meV
Shift if me = 0.085 m0: 143.2 meV
Two-band P^2: 0.6134 eV^2 nm^2
Two-band Fermi energy: 124.1 meV
Two-band shift with recoil: 141.9 meV
Non-parabolic change: -9.2 meV
Photon wavevector in crystal: 0.0267 nm^-1
Photon-wavevector change: -1.8 meV
```
